Vortex Interaction in a Thin Superconducting Film: The Pearl Length

A simulation of trapped vortices in a superconducting wiring layer needs a decision at the outset: beyond what distance may the force between two vortices be dropped? In an unbounded bulk superconductor the London penetration depth λ sets the range, and a cutoff at several λ is safe. In a film much thinner than λ the interaction is still strong at that distance. The screening length there is the Pearl length 2λ²/d, with d the film thickness, and beyond it the energy falls as the inverse distance instead of exponentially. This result is derived below in two ways, one from the energy and one from the force.

**Setting and the thin-film equation**

The film fills |z| < d/2, is isolated and has no edges within reach. Vortices run straight through it along z, each carrying one flux quantum Φ0 = h/2e. SI units are used. London theory holds outside the vortex cores, so every separation r is much larger than the coherence length ξ and than d. Inside the film, with J the current density and B the magnetic field,

μ0λ² curl J + B = Φ0 Σ δ(r − r_i) ẑ.

Fields vary through the thickness on the scale λ. For d ≪ λ the current is therefore nearly uniform across the film, and the sheet current is K = Jd. Replacing J by K/d gives

(μ0λ²/d)(curl K)_z + B_z = Φ0 Σ δ(r − r_i).

The coefficient λ²/d is a length. With the definition

Λ = 2λ²/d

the equation becomes

(μ0Λ/2)(curl K)_z + B_z = Φ0 Σ δ(r − r_i).  (1)

The factor 2 is a convention, so a quoted Pearl length should be checked for it. Its convenience comes from the field having two sides of the film to spread into, as follows.

Charge conservation, div K = 0, allows a stream function g with K = ∇g × ẑ, that is K_x = ∂g/∂y and K_y = −∂g/∂x. Then

(curl K)_z = ∂K_y/∂x − ∂K_x/∂y = −∇²g,

where ∇² acts in the plane. Above the film there is no current, so B = −∇ψ with ψ harmonic. By mirror symmetry the in-plane field is opposite on the two faces. Ampère's law for the jump, ẑ × (B₊ − B₋) = μ0K, becomes 2ẑ × B₊ = μ0K. The left side is −2ẑ × ∇ψ and the right side is −μ0 ẑ × ∇g, so on the upper face

ψ = μ0g/2.  (2)

**First derivation: from the energy**

Take a single vortex at the origin and Fourier transform in the plane. A harmonic function that decays upward varies as e^(−kz), so B_z = −∂ψ/∂z gives B_z(k) = kψ_k = μ0k g_k/2. Equation (1) becomes

(μ0Λ/2)k² g_k + (μ0/2)k g_k = Φ0,

and hence

g_k = 2Φ0/[μ0k(1 + Λk)],  B_z(k) = Φ0/(1 + Λk).  (3)

The two terms in the bracket are the inertia of the carriers, Λk, and the magnetic field, 1. They balance at k = 1/Λ, which identifies Λ as the screening length.

The energy has a magnetic and a kinetic part. The magnetic part, ∫B²/(2μ0) dV, equals ½∫A·K dS after an integration by parts, with A the vector potential. The kinetic part is ½μ0λ²∫J² dV. Integrated over the thickness it is ½(μ0λ²/d)∫K² dS = ½(μ0Λ/2)∫K² dS. Together

E = ½∫K·S dS,  S = A + μ0ΛK/2.

By equation (1), (curl S)_z = Φ0 Σ δ(r − r_i). Now insert K = ∇g × ẑ and permute the triple product:

∫K·S dS = ∫∇g·(ẑ × S) dS = −∫g div(ẑ × S) dS = ∫g (curl S)_z dS.

The last step uses div(ẑ × S) = −ẑ·curl S. The boundary term dropped in the middle step is of order g·S·R on a circle of radius R. Both g and S fall as 1/R (for g this is shown below), so the term vanishes as 1/R. Therefore

E = ½Φ0 Σ g(r_i).

The total g is the sum of the stream functions of the individual vortices. For two like vortices the cross terms are ½Φ0[g₁(r₂) + g₂(r₁)], and these two are equal. The self-energies, which depend on the core, do not depend on r. The interaction energy is

U(r) = Φ0 g(r),  (4)

with g the single-vortex function. The inverse transform of an isotropic function is (1/2π)∫k g_k J0(kr) dk, so

U(r) = (Φ0²/πμ0) ∫₀^∞ J0(kr)/(1 + Λk) dk.

Set κ = Λk and x = r/Λ:

U = U0 u(x),  U0 = Φ0²/(πμ0Λ),  u(x) = ∫₀^∞ J0(κx)/(1 + κ) dκ.  (5)

To remove the oscillating Bessel function, write 1/(1 + κ) = ∫₀^∞ e^(−s(1+κ)) ds. The κ integral is then ∫₀^∞ J0(κx)e^(−sκ) dκ. Since J0(κx) is the average of e^(iκx cos θ) over the angle θ, this integral is the average of 1/(s − ix cos θ), whose real part s/(s² + x² cos²θ) averages to 1/√(s² + x²). Hence

u(x) = ∫₀^∞ e^(−s)/√(x² + s²) ds = ∫₀^∞ e^(−xt)/√(1 + t²) dt,  (6)

where s = xt in the second form.

**Second derivation: image poles and the force**

The second route uses no transform and no energy functional. It treats the film as a boundary condition on the field above it. Put (2) into (1) for one vortex. The current term is −(μ0Λ/2)∇²g = −Λ∇²ψ. Because ψ is harmonic in three dimensions, −∇²ψ = ∂²ψ/∂z². With B_z = −∂ψ/∂z the condition at z = 0⁺ reads

−∂/∂z (ψ − Λ ∂ψ/∂z) = Φ0 δ(r).

The combination ω = ψ − Λ ∂ψ/∂z is itself harmonic above the film. Its downward slope vanishes over the whole plane except at the origin, where flux Φ0 enters the upper half-space. The decaying solution is the potential of a point pole:

ω(r, z) = Φ0/[2π√(r² + z²)].

The factor is 2π and not 4π because the flux fills a half-space. It remains to solve ψ − Λ ∂ψ/∂z = ω along z. The solution that stays finite as z → ∞ is

ψ(r, z) = ∫₀^∞ e^(−s) ω(r, z + Λs) ds.

To verify it, note that Λ∂ω/∂z = ∂ω/∂s inside the integral. Integration by parts gives

−∫₀^∞ e^(−s) (∂ω/∂s) ds = ω(r, z) − ∫₀^∞ e^(−s) ω ds,

and the last term cancels ψ, leaving ω. The homogeneous solution e^(z/Λ) is excluded because it grows.

Seen from above, the vortex is thus a string of image poles below the film, at depths Λs with weights e^(−s). The total flux is Φ0 and the mean depth is Λ. From far away the string is a point, with potential 1/r. From nearby it is a line of charge, whose potential is logarithmic. The crossover at Λ is the crossover between these two views.

On the film, g = 2ψ/μ0 gives

g(r) = (Φ0/πμ0) ∫₀^∞ e^(−s)/√(r² + Λ²s²) ds = (Φ0/πμ0Λ) u(r/Λ),

with the same u as in (6). The second vortex sits in the sheet current of the first, K_φ = −dg/dr. The force on a vortex in an applied sheet current is taken here as a law, F = Φ0 K × ẑ. Since φ̂ × ẑ = r̂, the force is radial and

F(r) = Φ0K_φ = −Φ0 dg/dr.

It is positive, a repulsion, because g decreases outward. Integrating inward from infinity, where U = 0, gives U = Φ0g, which is (4). For a vortex and an antivortex both signs reverse.

**The two limits of the energy**

For short distances start from the first form in (6) and integrate by parts, using that asinh(s/x) has the derivative 1/√(x² + s²). The boundary terms vanish, and

u = ∫₀^∞ e^(−s) asinh(s/x) ds.

Write asinh y = ln(2y) + δ(y), where δ(y) = ln[(y + √(1 + y²))/(2y)] is positive. With ∫₀^∞ e^(−s) ln s ds = −γ, γ = 0.5772, the logarithm contributes ln(2/x) − γ. The remainder is positive and smaller than ∫₀^∞ δ(s/x) ds = x∫₀^∞ δ(y) dy. The antiderivative of δ is y asinh y − √(1 + y²) − y ln(2y) + y, which runs from −1 at y = 0 to 0 at infinity, so the last integral is 1. Thus

ln(2/x) − γ < u < ln(2/x) − γ + x.

For r ≪ Λ,

U ≈ (Φ0²/πμ0Λ)[ln(2Λ/r) − γ].  (7)

For long distances use the second form in (6) with 1 − t²/2 ≤ 1/√(1 + t²) ≤ 1. Since ∫₀^∞ e^(−xt) dt = 1/x and ∫₀^∞ t²e^(−xt) dt = 2/x³,

1/x − 1/x³ < u < 1/x.

For r ≫ Λ,

U ≈ Φ0²/(πμ0r).  (8)

Neither λ nor d survives in (8): at long range the energy is that of the stray field of two flux quanta. The force is then Φ0²/(πμ0r²), a limit confirmed below, and this answers the opening question. Let like vortices fill the half-plane on one side of a given vortex at uniform areal density n. Those between R₁ and R₂, both far beyond Λ, push it away with the net force n∫∫F cos φ r dr dφ = (2nΦ0²/πμ0) ln(R₂/R₁), where φ runs from −π/2 to π/2. This grows without limit as R₂ increases, so no fixed cutoff is safe unless the push is balanced, for example by like vortices on the other side or by an equal density of antivortices mixed in with the distant vortices.

A closed form follows from (6). Differentiating under the integral,

u″ + u = ∫₀^∞ e^(−xt) √(1 + t²) dt = 1/x + (1/x)∫₀^∞ t e^(−xt)/√(1 + t²) dt,

by parts in the last step. The last integral is −u′, so u″ + u′/x + u = 1/x. The Struve function H0 obeys the same equation with 2/(πx) on the right. Hence u is (π/2)H0 plus a combination of J0 and the Neumann function Y0, and the limit ln(2/x) − γ fixes that combination as −(π/2)Y0:

u(x) = (π/2)[H0(x) − Y0(x)].

**Where the crossover lies**

The two energy laws never intersect. Their difference 1/x − ln(2/x) + γ has its minimum at x = 1, where it is 1 − ln 2 + γ = 0.884. The force gives a cleaner mark. With F = (U0/Λ)f,

f(x) = −u′ = ∫₀^∞ t e^(−xt)/√(1 + t²) dt.

Because t/√(1 + t²) is below both 1 and t, f is below both 1/x and 1/x². Substituting w = xt gives xf = ∫₀^∞ w e^(−w)/√(x² + w²) dw, which tends to 1 as x → 0, and x²f = ∫₀^∞ w e^(−w)/√(1 + w²/x²) dw, which tends to 1 as x → ∞. The force therefore passes from U0/r to U0Λ/r², and these two laws meet at r = Λ.

The quantity xf also has an energetic meaning. The magnetic part of the interaction is ∫K₁·A₂ dS = ∫g₁B_z2 dS, by the same integration by parts as before. With (3) it equals

U0 ∫₀^∞ J0(κx)/(1 + κ)² dκ = U0 ∫₀^∞ s e^(−s)/√(x² + s²) ds = U0 x f(x),

where 1/(1 + κ)² = ∫₀^∞ s e^(−s(1+κ)) ds was used. The local decay exponent of the energy is −d ln U/d ln r = xf/u, which is then the magnetic share of the interaction. At short range the magnetic part saturates at U0 while the kinetic part grows logarithmically. At long range nearly all the energy is magnetic and the exponent tends to 1.

**A thin nitride film**

Take d = 10 nm, λ = 400 nm and ξ = 5 nm at 4.2 K, with a critical temperature of 12 K. These are rough typical values for thin NbN. Then

Λ = 2 × (400 nm)²/(10 nm) = 32 000 nm = 32 µm,

eighty times λ. The energy scale is U0 = 3.385 × 10⁻²⁰ J = 211 meV, and the force scale is U0/Λ = 1.06 fN.

At r = 1 µm the energy is 763 meV, and the logarithmic law (7) gives 757 meV, 0.8 % less. At 10 µm it is 324 meV against 270 meV from (7). At r = Λ it is 0.755 × 211 meV = 159 meV. There the logarithmic law gives 24 meV and the inverse-distance law 211 meV, so neither serves. At 100 µm the energy is 63.2 meV and (8) gives 67.6 meV, 7 % more, while (7) has become negative. At 1000 µm the energy and (8) agree to 0.1 %.

The energy exponent rises from 0.27 at 1 µm through 0.71 at Λ to 0.998 at 1000 µm. The force exponent goes from 1.03 to 1.99 over the same range and passes 1.5 at 38 µm, or 1.18Λ. At r = Λ the force is 0.54 of the value shared by its two limiting laws. Numerical integration over the plane of the kinetic term, (μ0Λ/2)K₁·K₂, and of the magnetic term, g₁B_z2, at r = Λ gives 0.539 U0 magnetic and 0.216 U0 kinetic. The magnetic number equals f(1), as derived, and the sum is u(1) = 0.755.

**What each derivation assumes**

Both rest on London theory, straight vortices, a film uniform in the plane, r ≫ ξ and d, and the averaging that led to (1). The averaging can be checked by solving through the thickness at small k. Let a(z) be the Fourier amplitude of the vector potential and w = μ0λ²J = Φ0/k − a. Maxwell's equation a″ − k²a = −w/λ² becomes w″ = q²w − kΦ0, with q² = k² + 1/λ². The outside field requires a′ = −ka at z = d/2, or w′ = Φ0 − kw. The even solution is w = kΦ0/q² + D cosh qz. To first order in k, q = 1/λ and D = Φ0/[sinh(d/2λ)/λ + k cosh(d/2λ)], so the sheet current is

μ0K_k/Φ0 = (1/λ²Φ0)∫w dz = kd + 2/[1 + kλ coth(d/2λ)] ≈ 2 − 2k[λ coth(d/2λ) − d/2].

Equation (3) gives μ0k g_k/Φ0 ≈ 2 − 2kΛ. The long-wavelength screening length is therefore λ coth(d/2λ) − d/2 = 2λ²/d − d/3 + …, below Λ by the fraction d²/(6λ²). That is 0.01 % here, but 17 % for d = λ.

The derivations differ in what else they need. The first takes the energy as magnetic plus kinetic and obtains the force from it. Empty space on both sides enters only through the field term in (3), which can be replaced for other surroundings. The second assumes the force law and needs mirror-symmetric, empty half-spaces, since (2) and the pole string depend on them. In return it shows the field above the film directly as that of a string of poles. The first route gives the same field once B_z(k) in (3) is multiplied by e^(−kz). The agreement of the two shows that the assumed force law is consistent with the energy of this model.

A ground plane separates them. Let a perfectly screening plane lie a distance h below the film. It acts as an opposite sheet current at distance 2h, so the field term in the first derivation becomes μ0k g_k(1 − e^(−2kh))/2. At kh ≪ 1 this is μ0hk²g_k, and

g_k ≈ 2Φ0/[μ0(Λ + 2h)k²].

In real space this means −∇²g = 2Φ0δ(r)/[μ0(Λ + 2h)]. Integrating over a disc gives 2πrK_φ = 2Φ0/[μ0(Λ + 2h)], and the force for r ≫ h is

F = U0Λ/[(Λ + 2h)r].

It stays proportional to 1/r at all larger distances. With the plane close to the film, h ≪ Λ, the inverse-distance energy never appears. With h ≫ Λ it survives only in the window Λ ≪ r ≪ h. For h = 0.2 µm the force at 100 µm is 0.334 fN instead of 0.091 fN, and at 1000 µm it is 31 times that of the isolated film.

Edges act the other way. In an isolated line of width W ≪ Λ the field term in (1) is only a small correction while the vortices are within about two widths of each other. Leave it out at first. The stream function g is constant along each edge because no current crosses it. The difference of the two constants is the net current along the line, so with no net current g can be taken as zero at both edges. For two vortices on the midline a distance y apart, expansion in the sine modes of the width leaves the odd ones:

U = 2U0 Σ_(m odd) e^(−mπy/W)/m = U0 ln coth(πy/2W).

For y above W this is close to 2U0e^(−πy/W). With W = 1 µm and y = 3 µm it gives 2 × 211 meV × e^(−9.42) = 0.034 meV, against 543 meV in the wide film.

The omitted field adds about 0.005 meV at this spacing and takes over farther out. Each vortex on the midline carries the magnetic moment ∫g dS = Φ0W²/(4μ0Λ), and two such moments side by side repel with the energy U0W⁴/(64Λy³). In this example the exponential and the inverse-cube term are equal near y = 4 µm. Beyond that the energy is very small but no longer falls exponentially.

**The model beside real wiring**

In a circuit with narrow lines above a ground plane, both assumptions of an isolated, wide film fail, and the two examples above show how large the effect can be. The inverse-distance law applies to unpatterned films with no superconductor nearby and with edges much farther away than r. A niobium layer a few hundred nanometres thick, with λ roughly 0.1 µm, is not thin in the present sense, so Λ and the logarithmic law (7) do not describe it. The tail (8) remains, however: the sheet current found through the thickness tends to μ0K_k = 2Φ0 at small k whatever the value of d. For straight vortices in such a layer a cutoff at several λ therefore still drops a long-range repulsion, which comes from the field outside. The remaining corrections are small for the film above. Ginzburg–Landau theory puts the depletion of the condensate around a vortex at about (ξ/r)², or 0.25 % at 0.1 µm. If λ had been quoted at zero temperature, the two-fluid estimate would raise Λ by 1/(1 − (4.2/12)⁴) − 1 = 1.5 %. The thermal energy is 0.36 meV, several hundred times smaller than U0. Real films also pin vortices at defects, which the model omits, so U(r) gives the force between two vortices but not where they come to rest.

Computed results

```
Film thickness d = 10 nm
Penetration depth lambda = 400 nm
Coherence length xi = 5 nm
Temperature of use T = 4.2 K; Tc = 12 K
Flux quantum Phi0 = 2.06783e-15 Wb
Pearl length L = 32.00 um
Energy scale U0 = 211.26 meV = 3.3847e-20 J
Force scale U0/L = 1.0577 fN
Columns: r | r/L | U | log law | 1/r law | F | pU | pF
Units: um | 1 | meV | meV | meV | fN | 1 | 1
pU = -dlnU/dlnr, pF = -dlnF/dlnr
    0.1 | 0.00313 | 1243.746 | 1243.090 | 67602.250 | 337.4 | 0.169 | 1.003
    1.0 | 0.03125 | 763.017 | 756.652 | 6760.225 | 32.86 | 0.269 | 1.029
   10.0 | 0.31250 | 323.852 | 270.215 | 676.022 | 2.65 | 0.511 | 1.208
   32.0 | 1.00000 | 159.417 | 24.491 | 211.257 | 0.57 | 0.714 | 1.455
  100.0 | 3.12500 | 63.170 | -216.222 | 67.602 | 0.09095 | 0.899 | 1.762
 1000.0 | 31.25000 | 6.753 | -702.659 | 6.760 | 0.00108 | 0.998 | 1.994
u(1) = 0.7546, f(1) = 0.5389
Force exponent is 1.5 at r/L = 1.182, r = 37.8 um
Least gap of energy asymptotes (1/r minus log) = 0.8841 U0
At r = L: kinetic part 0.2157 U0, magnetic part 0.5389 U0
Thickness: change of L = -0.0104 %
Same change if d = lambda: -16.8 %
Thickness: change of U at r = 0.1 um = 0.0086 %
Core: condensate depletion (xi/r)^2 at 0.1 um = 0.25 %
Thermal energy kT = 0.3619 meV; U0/kT = 584
Two-fluid rise of L from 0 K to T = 1.52 %
Line width W = 1.0 um, vortex spacing 3.0 um:
  U in line = 0.03410 meV; U in wide film = 542.73 meV
Ground plane at h = 0.2 um: force with plane, without, ratio
  r = 10 um: 3.34375 fN, 2.65015 fN, 1.26
  r = 100 um: 0.33430 fN, 0.09095 fN, 3.68
  r = 1000 um: 0.03343 fN, 0.00108 fN, 30.96
```
